# Typical Hop Length and Energy in Three-Dimensional Mott Hopping: a program that tests the result

```python
"""Mott variable-range hopping in three dimensions.

Result under test: the hop that minimizes u = 2R/xi + W/(kT), subject to
(4 pi/3) R^3 g W = 1, has
    R = (3/8) xi (T0/T)^(1/4),   W = (1/4) k T (T0/T)^(1/4),
    k T0 = 512 / (9 pi g xi^3).
R: hop length, W: hop energy, xi: localization length (amplitude exp(-r/xi)),
g: density of states per energy and volume, T: temperature,
T0: characteristic temperature, u: exponent of the hop rate.
Internal units are SI. Rough estimates for a Coulomb gap, an electric field,
band excitation and a finite trap band use the same example. The Coulomb
estimate covers only the missing states. It omits the electron-hole
attraction, which acts the other way and can be larger.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import minimize_scalar

k, e, hbar = const.k, const.e, const.hbar
nm = 1e-9

# Round model parameters
T0, T, T_hot = 1e8, 300.0, 400.0
xi = 0.3 * nm
eps_r = 3.0
mass_ratio = 0.4
band_width = 1.0 * e
attempt = 1e12
field = 0.2e8                 # V/m, equal to 0.2 MV/cm
phonon = 0.13 * e

# Derived formulas
s = (T0 / T) ** 0.25
R = 3 / 8 * xi * s
W = k * T * s / 4
g = 512 / (9 * np.pi * k * T0 * xi**3)


def hop_energy(length, states=1.0):
    """Energy window holding the required mean number of final states."""
    return 3 * states / (4 * np.pi * length**3 * g)


def exponent(length, temp, states=1.0, F=0.0):
    return (2 * length / xi
            + (hop_energy(length, states) - e * F * length) / (k * temp))


def best_hop(temp, states=1.0, F=0.0):
    """Direct numerical minimization over the hop length."""
    found = minimize_scalar(
        lambda x: exponent(x * nm, temp, states, F),
        bounds=(0.5, 10.0), method="bounded", options={"xatol": 1e-9})
    return found.x * nm, found.fun


# Numerical minimum against the closed formulas, at two temperatures
for temp in (T, T_hot):
    R_num, u_num = best_hop(temp)
    root = (T0 / temp) ** 0.25
    assert abs(u_num / root - 1) < 1e-9
    assert abs(R_num / (3 / 8 * xi * root) - 1) < 1e-5
    assert abs(hop_energy(R_num) / (k * temp * root / 4) - 1) < 1e-5

# The fractions do not depend on how many final states are required
for states in (0.5, 2.0, 5.0):
    R_num, u_num = best_hop(T, states)
    assert abs(R_num / (3 / 8 * xi * u_num) - 1) < 1e-5
    assert abs(hop_energy(R_num, states) / (k * T * u_num / 4) - 1) < 1e-5

# Local Arrhenius slope from numerical minima
T_low, T_high = T - 1, T + 1
slope = ((best_hop(T_low)[1] - best_hop(T_high)[1])
         / (1 / (k * T_low) - 1 / (k * T_high)))
assert abs(slope / W - 1) < 1e-4

# Random final states: uniform in volume and energy, selected near u = s
rng = np.random.default_rng(12)
samples = 2_000_000
r_random = 0.6 * s * rng.random(samples) ** (1 / 3)       # in units of xi
w_random = 1.1 * s * rng.random(samples)                  # in units of kT
selected = np.abs(2 * r_random + w_random - s) < 0.01 * s
r_sel, w_sel = r_random[selected], w_random[selected]
sd_R = s * xi / 2 * np.sqrt(3 / 80)
sd_W = 2 * k * T * sd_R / xi
# Tolerances exceed four standard errors for about 20000 selected states
assert abs(r_sel.mean() - R / xi) < 0.08
assert abs(w_sel.mean() - W / (k * T)) < 0.16
assert abs(r_sel.std() - sd_R / xi) < 0.08
assert abs(w_sel.std() - sd_W / (k * T)) < 0.16

# Coulomb gap: integrate the depleted density and minimize over energy
kappa = e**2 / (4 * np.pi * const.epsilon_0 * eps_r)
gap_results = []
for coefficient in (9 / np.pi, 3 / np.pi):
    gap = np.sqrt(g * kappa**3 / coefficient)
    W_gap = W + 2 * gap / 3
    u_gap = s + 2 * gap / (3 * k * T)
    assert W_gap > gap

    def gap_exponent(w_eV):
        def density(x_eV):
            return min(g, coefficient * (x_eV * e)**2 / kappa**3) * e
        kink = min(gap / e, w_eV)
        count = quad(density, 0, kink)[0]
        if w_eV > kink:
            count += quad(density, kink, w_eV)[0]
        length = (3 / (4 * np.pi * count)) ** (1 / 3)
        return 2 * length / xi + w_eV * e / (k * T)

    found = minimize_scalar(gap_exponent, bounds=(0.01, 1.0),
                            method="bounded", options={"xatol": 1e-9})
    assert abs(found.x * e / W_gap - 1) < 1e-4
    assert abs(found.fun / u_gap - 1) < 1e-7
    scan = [gap_exponent(w) for w in np.linspace(0.01, 1.0, 200)]
    assert min(scan) >= found.fun - 1e-8
    gap_results.append((coefficient, gap, W_gap, u_gap))

# Optimum hop if all final states lay straight down the electric field
u_field = s * (1 - e * field * xi / (2 * k * T)) ** 0.75
R_field, u_field_num = best_hop(T, F=field)
assert abs(u_field_num / u_field - 1) < 1e-9
assert hop_energy(R_field) > e * field * R_field

# Trap depth from the tail, checked with a finite-difference kinetic term
mass = mass_ratio * const.m_e
depth = hbar**2 / (2 * mass * xi**2)
step = 1e-3 * xi
tail = np.exp(-np.array([xi - step, xi, xi + step]) / xi)
curvature = (tail[0] - 2 * tail[1] + tail[2]) / step**2
assert abs(hbar**2 * curvature / (2 * mass * tail[1]) / depth - 1) < 1e-6
assert depth / (k * T) > s

# Validity of the finite trap band and the claimed rounded estimate
assert max(item[2] for item in gap_results) < band_width / 2
assert abs(R / xi - 9) < 0.1
assert abs(W / e - 0.16) < 0.01

print(f"Characteristic temperature T0 = {T0:.1e} K")
print(f"Temperature T = {T:.0f} K")
print(f"Thermal energy kT = {k*T/e:.5f} eV")
print(f"Ratio T0/T = {T0/T:.1f} (no unit)")
print(f"Exponent (T0/T)^(1/4) = {s:.3f} (no unit)")
print(f"Hop length R/xi = {R/xi:.3f} (no unit)")
print(f"Hop energy W = {W/e:.4f} eV")
print(f"Hop energy W = {W:.3e} J")
print(f"Tunnelling part 2R/xi = {2*R/xi:.3f} (no unit)")
print(f"Thermal part W/kT = {W/(k*T):.3f} (no unit)")
print(f"Arrhenius slope from numerical minima = {slope/e:.4f} eV")
print(f"Localization length xi = {xi/nm:.2f} nm")
print(f"Hop length R = {R/nm:.3f} nm")
print(f"Density of states g = {g*e*1e-6:.3e} per eV per cm3")
print(f"Attempt frequency = {attempt:.1e} 1/s")
print(f"Rate factor exp(-u) = {np.exp(-s):.2e} (no unit)")
print(f"Typical hop rate = {attempt*np.exp(-s):.1f} 1/s")
for factor in (0.5, 2.0):
    print(f"Length {factor:.1f} R: W = {hop_energy(factor*R)/e:.4f} eV, "
          f"u = {exponent(factor*R, T):.2f}")
print(f"Spread of hop length, formula = {sd_R/xi:.2f} xi")
print(f"Spread of hop energy, formula = {sd_W/e:.3f} eV")
print(f"Random states selected = {selected.sum()} (count)")
print(f"Random-state mean length = {r_sel.mean():.2f} xi")
print(f"Random-state mean energy = {w_sel.mean()*k*T/e:.3f} eV")
s_hot = (T0 / T_hot) ** 0.25
print(f"At {T_hot:.0f} K: R/xi = {3*s_hot/8:.3f}, "
      f"W = {k*T_hot*s_hot/4/e:.4f} eV, u = {s_hot:.3f}")
print(f"Relative permittivity = {eps_r:.1f} (no unit)")
print(f"Coulomb constant kappa = {kappa/e/nm:.4f} eV nm")
for coefficient, gap, W_gap, u_gap in gap_results:
    print(f"Gap coefficient a = {coefficient:.3f}: "
          f"Delta = {gap/e:.4f} eV, shift = {2*gap/3/e:.4f} eV")
    print(f"  with this gap: W = {W_gap/e:.4f} eV, u = {u_gap:.2f}, "
          f"rate factor = {np.exp(s-u_gap):.3f}")
print(f"Field F = {field/1e8:.2f} MV/cm")
print(f"Energy drop eFR = {field*R:.4f} eV")
print(f"Ohmic field scale kT/(eR) = {k*T/(e*R)/1e8:.4f} MV/cm")
print(f"Down-field exponent = {u_field:.2f} (no unit)")
print(f"Down-field gain in optimum rate = {np.exp(s-u_field):.1f} (no unit)")
print(f"Effective mass = {mass_ratio:.1f} electron masses")
print(f"Trap depth from tail = {depth/e:.3f} eV")
print(f"Band-excitation exponent = {depth/(k*T):.1f} (no unit)")
print(f"Trap band width = {band_width/e:.1f} eV")
print(f"Total trap density = {g*band_width*1e-6:.2e} per cm3")
print(f"W / half band width = {W/(band_width/2):.3f} (no unit)")
print(f"Rough Si-O stretching quantum = {phonon/e:.2f} eV")
print(f"W / stretching quantum = {W/phonon:.2f} (no unit)")
print("PASS")
```

It prints:

```
Characteristic temperature T0 = 1.0e+08 K
Temperature T = 300 K
Thermal energy kT = 0.02585 eV
Ratio T0/T = 333333.3 (no unit)
Exponent (T0/T)^(1/4) = 24.028 (no unit)
Hop length R/xi = 9.011 (no unit)
Hop energy W = 0.1553 eV
Hop energy W = 2.488e-20 J
Tunnelling part 2R/xi = 18.021 (no unit)
Thermal part W/kT = 6.007 (no unit)
Arrhenius slope from numerical minima = 0.1553 eV
Localization length xi = 0.30 nm
Hop length R = 2.703 nm
Density of states g = 7.783e+19 per eV per cm3
Attempt frequency = 1.0e+12 1/s
Rate factor exp(-u) = 3.67e-11 (no unit)
Typical hop rate = 36.7 1/s
Length 0.5 R: W = 1.2423 eV, u = 57.07
Length 2.0 R: W = 0.0194 eV, u = 36.79
Spread of hop length, formula = 2.33 xi
Spread of hop energy, formula = 0.120 eV
Random states selected = 21054 (count)
Random-state mean length = 9.02 xi
Random-state mean energy = 0.155 eV
At 400 K: R/xi = 8.385, W = 0.1927 eV, u = 22.361
Relative permittivity = 3.0 (no unit)
Coulomb constant kappa = 0.4800 eV nm
Gap coefficient a = 2.865: Delta = 0.0548 eV, shift = 0.0365 eV
  with this gap: W = 0.1918 eV, u = 25.44, rate factor = 0.243
Gap coefficient a = 0.955: Delta = 0.0949 eV, shift = 0.0633 eV
  with this gap: W = 0.2186 eV, u = 26.48, rate factor = 0.086
Field F = 0.20 MV/cm
Energy drop eFR = 0.0541 eV
Ohmic field scale kT/(eR) = 0.0956 MV/cm
Down-field exponent = 21.90 (no unit)
Down-field gain in optimum rate = 8.4 (no unit)
Effective mass = 0.4 electron masses
Trap depth from tail = 1.058 eV
Band-excitation exponent = 40.9 (no unit)
Trap band width = 1.0 eV
Total trap density = 7.78e+19 per cm3
W / half band width = 0.311 (no unit)
Rough Si-O stretching quantum = 0.13 eV
W / stretching quantum = 1.19 (no unit)
PASS
```
